**Quadrupole coupling and Stark effect in J = 1: patterns and decoupling field**

The program treats a polar linear rotor with rotational constant \(B\), dipole \(\mu\) and one nucleus of spin \(I\) with quadrupole coupling constant \(\chi=eQq\), in a static field \(E\). For \(I=1\), the decoupling field is \(E_d=\sqrt{2B|\chi|}/\mu\), where the Stark separation equals twice the quadrupole coupling element in the \(|M_F|=1\) pair. Angular integrals are computed by quadrature, and assertions cover the Stark coefficients and the projection of the axis tensor on \(J=1\). The weak-field and strong-field formulas are asserted against diagonalization within \(J=1\) for six values of \(I\) and both signs of \(\chi\). The closed forms for \(I=1\) are also compared with a rotor-plus-spin diagonalization containing \(J=0\) to \(5\). For \(B=10000\) MHz, \(\chi=-4\) MHz and \(\mu=1\,ea_0\), the output gives \(E_d=221\) V/cm and a foreign \(M_J\) weight of 14.6% there, falling to 1% at 491 V/cm. The splitting of the \(M_F=0\) pair in \(|M_J|=1\) survives decoupling as long as \(\mu E\) does not exceed about \(B\), with 2.38 MHz at \(5E_d\) against a limit of 2.40 MHz within \(J=1\). Much stronger fields reduce it.

## Numerical verification

```python
"""
Result under test: J = 1 of a polar linear rotor with one quadrupolar nucleus.
  H = B J^2 - mu E cos(theta) + chi/(4I(2I-1)) [3 (I.n)^2 - I^2]
reduces within J = 1 to a Stark term -Delta (J_Z^2 - 2/3), with
Delta = 3 (mu E)^2/(20 B), plus a quadrupole term. Weak-field and strong-field
level patterns follow, and for I = 1 the decoupling field sqrt(2 B |chi|)/mu.
Symbols: B rotational constant, mu dipole, E field, chi = eQq, I nuclear spin,
n molecular axis, F = I + J, M_F = M_J + m_I. Energies are frequencies in MHz.
"""
import numpy as np
from scipy import constants as const
from scipy.special import lpmv, factorial

J_MAX = 5
rotor_states = [(J, M) for J in range(J_MAX + 1) for M in range(-J, J + 1)]


def spin_matrices(j):
    """Cartesian angular momentum matrices, m ascending from -j to j."""
    m = np.arange(-j, j + 0.5)
    plus = np.diag(np.sqrt(j * (j + 1) - m[:-1] * (m[:-1] + 1)), -1)
    return [(plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)]


# Angular integrals by quadrature on the sphere
x_nodes, x_weights = np.polynomial.legendre.leggauss(18)
phi = np.arange(28) * 2 * np.pi / 28
X, PHI = np.meshgrid(x_nodes, phi, indexing="ij")
WEIGHT = np.outer(x_weights, np.full(28, 2 * np.pi / 28)).ravel()


def harmonic(J, M):
    a = abs(M)
    norm = np.sqrt((2 * J + 1) / (4 * np.pi) * factorial(J - a) / factorial(J + a))
    y = norm * lpmv(a, J, X) * np.exp(1j * a * PHI)
    return (y if M >= 0 else (-1) ** a * y.conj()).ravel()


Y = np.array([harmonic(J, M) for J, M in rotor_states])
sine = np.sqrt(1 - X**2)
axis = [(sine * np.cos(PHI)).ravel(), (sine * np.sin(PHI)).ravel(), X.ravel()]


def rotor_matrix(function):
    return (Y.conj() * (WEIGHT * function)) @ Y.T


assert np.allclose(rotor_matrix(np.ones(WEIGHT.size)), np.eye(len(Y)), atol=1e-12)
COS = rotor_matrix(axis[2])
NN = [[rotor_matrix(axis[i] * axis[j]) for j in range(3)] for i in range(3)]
ONE = slice(1, 4)  # the three J = 1 states
Jm = spin_matrices(1)


def quadrupole(I, chi, part=slice(None)):
    """Quadrupole energy from its definition with the molecular axis n."""
    S = spin_matrices(I)
    size = NN[0][0][part, part].shape[0]
    total = -I * (I + 1) * np.eye(size * int(round(2 * I + 1)), dtype=complex)
    for i in range(3):
        for j in range(3):
            total += 3 * np.kron(NN[i][j][part, part], S[i] @ S[j])
    return chi / (4 * I * (2 * I - 1)) * total


# Second-order Stark coefficients, in units (mu E)^2 / B
def stark_coefficient(J, M):
    k = rotor_states.index((J, M))
    return sum(abs(COS[p, k])**2 / (J * (J + 1) - L * (L + 1))
               for p, (L, _) in enumerate(rotor_states) if L != J)


c00, c10, c11 = (stark_coefficient(*s) for s in [(0, 0), (1, 0), (1, 1)])
assert np.allclose([c00, c10, c11], [-1 / 6, 1 / 10, -1 / 20], atol=1e-12)

# Projection of the axis tensor on J = 1
for i in range(3):
    for j in range(3):
        left = NN[i][j][ONE, ONE] - (i == j) * np.eye(3) / 3
        right = (Jm[i] @ Jm[j] + Jm[j] @ Jm[i]) / 2 - (i == j) * 2 * np.eye(3) / 3
        assert np.allclose(left, -0.4 * right, atol=1e-12)


def effective_levels(I, chi, delta):
    stark = -delta * (Jm[2] @ Jm[2] - 2 * np.eye(3) / 3)
    H = quadrupole(I, chi, ONE) + np.kron(stark, np.eye(int(round(2 * I + 1))))
    return np.linalg.eigvalsh(H)


def weak_level(I, chi, delta, F, MF):
    if F == I + 1:
        energy, k = -chi / 20, 1 / ((I + 1) * (2 * I + 1))
    elif F == I:
        energy, k = chi * (2 * I + 3) / (20 * I), -1 / (I * (I + 1))
    else:
        energy = -chi * (I + 1) * (2 * I + 3) / (20 * I * (2 * I - 1))
        k = 1 / (I * (2 * I + 1))
    return energy - delta / 3 * k * (3 * MF**2 - F * (F + 1))


def strong_zero(I, chi, delta, m):
    c = chi / (20 * I * (2 * I - 1))
    return 2 * delta / 3 + 2 * c * (3 * m**2 - I * (I + 1))


def strong_one(I, chi, delta, MF):
    """Levels of |M_J| = 1 for a given M_F: one or two values."""
    c, s = chi / (20 * I * (2 * I - 1)), I * (I + 1)
    if abs(MF) > I - 0.5:
        return [-delta / 3 - c * (3 * (abs(MF) - 1)**2 - s)]
    root = 3 * np.sqrt((s - MF**2)**2 + 3 * MF**2)
    return [-delta / 3 - c * (3 * MF**2 + 3 - s + sign * root) for sign in (1, -1)]


for I in (1.0, 1.5, 2.0, 2.5, 3.5, 4.5):
    for chi in (1.0, -1.0):
        for delta in (0.0, 1e-4):
            weak = [weak_level(I, chi, delta, F, M) for F in (I - 1, I, I + 1)
                    for M in np.arange(-F, F + 0.5)]
            # the neglected terms are of second order in delta/chi
            assert np.allclose(np.sort(weak), effective_levels(I, chi, delta),
                               rtol=0, atol=10 * delta**2 + 1e-12)
        delta = 1e4
        strong = [strong_zero(I, chi, delta, m) for m in np.arange(-I, I + 0.5)]
        for MF in np.arange(-I - 1, I + 1.5):
            strong += strong_one(I, chi, delta, MF)
        # the neglected terms are of order chi^2/delta
        assert np.allclose(np.sort(strong), effective_levels(I, chi, delta),
                           rtol=0, atol=1 / delta)
    # coupling of (M_J=0, m=I) with (M_J=1, m=I-1)
    n = int(round(2 * I + 1))
    element = quadrupole(I, 1.0, ONE)[2 * n - 1, 3 * n - 2]
    assert abs(abs(element) - 3 / (20 * np.sqrt(I))) < 1e-12


def closed_levels(chi, delta):
    """I = 1: |M_F|=2; |M_F|=1 low, high; M_F=0 odd; M_F=0 even low, high."""
    r1 = np.sqrt(delta**2 + 9 * chi**2 / 100) / 2
    r0 = np.sqrt((delta + 3 * chi / 20)**2 + 9 * chi**2 / 50) / 2
    a1, a0 = delta / 6 + chi / 10, delta / 6 - 11 * chi / 40
    return np.array([-delta / 3 - chi / 20, a1 - r1, a1 + r1,
                     -delta / 3 + chi / 4, a0 - r0, a0 + r0])


for chi in (1.0, -1.0):
    for delta in (0.0, 0.1, 0.15, 0.3, 1.0, 7.0):
        levels = np.repeat(closed_levels(chi, delta), [2, 2, 2, 1, 1, 1])
        assert np.allclose(np.sort(levels), effective_levels(1.0, chi, delta), atol=1e-12)

# Worked example with round model parameters, I = 1
B, CHI, MU = 10000.0, -4.0, 1.0   # MHz, MHz, e a0
dipole_SI = MU * const.e * const.physical_constants["Bohr radius"][0]
au_field = const.physical_constants["atomic unit of electric field"][0]
to_V_cm = const.h * 1e6 / dipole_SI / 100   # (mu E/h in MHz) -> E in V/cm
w_d = np.sqrt(2 * B * abs(CHI))             # mu E_d / h in MHz

MJ = np.repeat([M for _, M in rotor_states], 3)
mI = np.tile([-1, 0, 1], len(rotor_states))
ROT = np.kron(np.diag([B * J * (J + 1) for J, _ in rotor_states]), np.eye(3))
COS_FULL, QUAD_FULL = np.kron(COS, np.eye(3)), quadrupole(1.0, CHI)


def full_block(w, MF):
    """Complete rotor-plus-spin problem for one M_F; w = mu E/h in MHz."""
    pick = np.where(MJ + mI == MF)[0]
    H = (ROT - w * COS_FULL + QUAD_FULL)[np.ix_(pick, pick)]
    energy, vector = np.linalg.eigh(H)
    return energy, np.abs(vector)**2, pick


def delta_of(w):
    return 3 * w**2 / (20 * B)


def full_levels(w):
    two = full_block(w, 2)[0][:1]
    one = full_block(w, 1)[0][1:3]
    zero = np.empty(3)
    zero[np.argsort(closed_levels(CHI, delta_of(w))[3:])] = full_block(w, 0)[0][1:4]
    return np.concatenate([two, one, zero]) - 2 * B


def foreign_weight(w):
    """Weight of M_J = 0 in the lower |M_F| = 1 level of J = 1."""
    _, weight, pick = full_block(w, 1)
    return weight[MJ[pick] == 0, 1].sum()


def row(values):
    return " ".join(f"{v:9.4f}" for v in values)


print(f"B = {B:.0f} MHz, chi = {CHI:.1f} MHz, mu = {MU:.1f} e a0, I = 1")
print(f"Stark coefficients J=0; J=1 M=0; |M|=1: {c00:.5f} {c10:.5f} {c11:.5f}")
print(f"mu E_d/h = {w_d:.2f} MHz, mu E_d/(hB) = {w_d / B:.5f}")
print(f"decoupling field E_d = {w_d * to_V_cm:.2f} V/cm")
print(f"E_d in atomic units = {w_d * to_V_cm * 100 / au_field:.4e}")
print("J=1 levels in MHz, measured from 2B; column order:")
print("|MF|=2, |MF|=1 low, high, MF=0 odd, MF=0 even low, high")
full, closed = {}, {}
for name, ratio, tolerance in [("0", 0, 1e-3), ("E_d/4", 0.25, 1e-3),
                               ("E_d", 1, 5e-3), ("5 E_d", 5, 0.1)]:
    w = ratio * w_d
    closed[name], full[name] = closed_levels(CHI, delta_of(w)), full_levels(w)
    # tolerance covers higher-order Stark shifts absent from the J = 1 model
    assert np.max(np.abs(closed[name] - full[name])) < tolerance
    print(f"field {name}: {w * to_V_cm:.2f} V/cm, Delta = {delta_of(w):.4f} MHz")
    print("  closed form", row(closed[name]))
    print("  full rotor ", row(full[name]))

d_weak, d_strong = delta_of(w_d / 4), delta_of(5 * w_d)
weak = np.array([weak_level(1, CHI, d_weak, F, M) for F, M in
                 [(2, 2), (1, 1), (2, 1), (1, 0), (2, 0), (0, 0)]])
even, odd = strong_one(1, CHI, d_strong, 0)
strong = np.array([strong_one(1, CHI, d_strong, 2)[0], strong_one(1, CHI, d_strong, 1)[0],
                   strong_zero(1, CHI, d_strong, 1), odd, even,
                   strong_zero(1, CHI, d_strong, 0)])
assert np.max(np.abs(weak - full["E_d/4"])) < 5e-3
assert np.max(np.abs(strong - full["5 E_d"])) < 0.1
print("weak pattern, E_d/4  ", row(weak))
print("strong pattern, 5 E_d", row(strong))

# Pure Stark shifts beyond second order explain the deviation at 5 E_d
w5 = 5 * w_d
extra = []
for M in (0, 1):
    pick = [k for k, s in enumerate(rotor_states) if s[1] == M]
    H = np.diag([B * rotor_states[k][0] * (rotor_states[k][0] + 1) for k in pick])
    energies = np.linalg.eigvalsh(H - w5 * COS[np.ix_(pick, pick)])
    extra.append(energies[1 - M] - 2 * B - (c10, c11)[M] * w5**2 / B)
correction = np.array([extra[1], extra[1], extra[0], extra[1], extra[1], extra[0]])
remaining = np.max(np.abs(closed["5 E_d"] + correction - full["5 E_d"]))
assert remaining < 0.01 and remaining < 0.5 * np.max(np.abs(correction))
print(f"higher-order Stark at 5 E_d, M_J=0: {extra[0]:.4f} MHz")
print(f"higher-order Stark at 5 E_d, |M_J|=1: {extra[1]:.4f} MHz")
print(f"largest deviation left after this correction: {remaining:.4f} MHz")

# Decoupling measured by the foreign M_J weight
for ratio in (1, 2, 5):
    predicted = (1 - 1 / np.sqrt(1 + ratio**-4.0)) / 2
    found = foreign_weight(ratio * w_d)
    assert abs(found - predicted) < 2e-3 * predicted + 2e-4
    print(f"foreign weight at {ratio} E_d: formula {predicted:.6f}, full {found:.6f}")
p = 0.01
ratio_p = ((1 - 2 * p) / (2 * np.sqrt(p * (1 - p))))**0.5
assert abs(foreign_weight(ratio_p * w_d) - p) < 3e-4
print(f"1% foreign weight at {ratio_p:.4f} E_d = {ratio_p * w_d * to_V_cm:.2f} V/cm")

# Coupling that survives in |M_J| = 1
split = full["5 E_d"][4] - full["5 E_d"][3]
assert abs(split - 0.6 * abs(CHI)) < 0.05
_, weight, pick = full_block(w5, 0)
spin_up = weight[mI[pick] == 1, 1].sum()
assert abs(spin_up - 0.5) < 0.01
print(f"M_F=0 splitting in |M_J|=1: limit {0.6 * abs(CHI):.4f} MHz")
print(f"same splitting at 5 E_d, full rotor: {split:.4f} MHz")
print(f"weight of m_I=+1 in the M_F=0 odd level at 5 E_d: {spin_up:.4f}")

# J = 0 shifts but stays practically unsplit
ground = [full_block(w_d, MF)[0][0] for MF in (0, 1)]
assert abs(ground[0] - c00 * w_d**2 / B) < 1e-3
assert abs(ground[0] - ground[1]) < 1e-3
print(f"J=0 shift at E_d: {ground[0]:.4f} MHz")
print(f"J=0 splitting at E_d: {abs(ground[0] - ground[1]):.6f} MHz")
print("finished without a failed check")
```

Printed output:

```
B = 10000 MHz, chi = -4.0 MHz, mu = 1.0 e a0, I = 1
Stark coefficients J=0; J=1 M=0; |M|=1: -0.16667 0.10000 -0.05000
mu E_d/h = 282.84 MHz, mu E_d/(hB) = 0.02828
decoupling field E_d = 221.05 V/cm
E_d in atomic units = 4.2987e-08
J=1 levels in MHz, measured from 2B; column order:
|MF|=2, |MF|=1 low, high, MF=0 odd, MF=0 even low, high
field 0: 0.00 V/cm, Delta = 0.0000 MHz
  closed form    0.2000   -1.0000    0.2000   -1.0000    0.2000    2.0000
  full rotor     0.2000   -1.0000    0.2000   -1.0000    0.2000    2.0000
field E_d/4: 55.26 V/cm, Delta = 0.0750 MHz
  closed form    0.1750   -0.9887    0.2137   -1.0250    0.2243    2.0007
  full rotor     0.1750   -0.9887    0.2136   -1.0250    0.2243    2.0007
field E_d: 221.05 V/cm, Delta = 1.2000 MHz
  closed form   -0.2000   -1.0485    0.6485   -1.4000    0.4000    2.2000
  full rotor    -0.2000   -1.0485    0.6485   -1.4000    0.4000    2.1998
field 5 E_d: 1105.25 V/cm, Delta = 30.0000 MHz
  closed form   -9.8000  -10.4120   19.6120  -11.0000   -8.6245   20.8245
  full rotor    -9.7988  -10.4103   19.5716  -10.9986   -8.6234   20.7803
weak pattern, E_d/4      0.1750   -0.9875    0.2125   -1.0250    0.2250    2.0000
strong pattern, 5 E_d   -9.8000  -10.4000   19.6000  -11.0000   -8.6000   20.8000
higher-order Stark at 5 E_d, M_J=0: -0.0416 MHz
higher-order Stark at 5 E_d, |M_J|=1: 0.0014 MHz
largest deviation left after this correction: 0.0026 MHz
foreign weight at 1 E_d: formula 0.146447, full 0.146435
foreign weight at 2 E_d: formula 0.014929, full 0.014926
foreign weight at 5 E_d: formula 0.000400, full 0.000399
1% foreign weight at 2.2192 E_d = 490.54 V/cm
M_F=0 splitting in |M_J|=1: limit 2.4000 MHz
same splitting at 5 E_d, full rotor: 2.3753 MHz
weight of m_I=+1 in the M_F=0 odd level at 5 E_d: 0.5000
J=0 shift at E_d: -1.3332 MHz
J=0 splitting at E_d: 0.000133 MHz
finished without a failed check
```
